# When gallium droplets grow in plasma-assisted GaN epitaxy

**Q:** I am told that in plasma-assisted growth of GaN, metal droplets form when gallium arrives faster than active nitrogen plus the maximum gallium desorption from the saturated wetting layer. It sounds like bookkeeping. What is being counted?

**A:** Gallium atoms per GaN surface site. Let $F_G$ be the arrival rate of Ga, $F_N$ that of active nitrogen, and $D$ the desorption rate of Ga from the metallic layer on the surface. The layer holds $\theta$ Ga atoms per site and droplets hold $V$. I assume metal-rich growth, uniform beams and temperature, no decomposition of GaN, and droplets that cover little area. Each N atom landing on the layer binds one Ga atom and adds one GaN unit; the layer then rides on the new surface, which has as many sites as the old one. If a fraction $P_0$ of sites is bare and nitrogen landing there is lost,

$$\frac{d\theta}{dt}+\frac{dV}{dt}=F_G-F_N(1-P_0)-D(\theta).$$

Near saturation $P_0$ is tiny, and I drop it until it matters. A steady layer without droplets then needs $D=F_G-F_N$. If $F_G<F_N$ this is impossible, since $D$ cannot be negative: $P_0$ can then no longer be dropped, the layer thins and some nitrogen stays unused. The change is gradual: in the column model below, at $F_G=F_N=6$ nm/min the layer still holds about 1.5 atoms per site and about 5% of the nitrogen is already lost. For $F_G>F_N$ the question is how large $D$ can become.

**Q:** Then "maximum desorption" is the whole claim. Why should there be a maximum, and how would you know its value?

**A:** Compare the layer with a Ga vapour in equilibrium with it. The algebra is in atomic units, with $k_B$ kept; no $\hbar$ appears, so the formulas hold in any consistent units. For a vapour of density $n$ and atomic mass $m$, the flux onto a surface is

$$J=n\int_0^\infty v\sqrt{\frac{m}{2\pi k_BT}}\,e^{-mv^2/2k_BT}\,dv
=n\sqrt{\frac{k_BT}{2\pi m}}=\frac{p}{\sqrt{2\pi mk_BT}},$$

where the integral of $v\,e^{-mv^2/2k_BT}$ is $k_BT/m$ and the last step uses $p=nk_BT$. Suppose every arriving atom sticks. In equilibrium, desorption equals this flux. Desorption depends on the state of the layer, not on whether vapour is present, so the same $D$ holds in vacuum as long as the layer is internally equilibrated.

At fixed $T$ an ideal vapour has $p\propto e^{\mu/k_BT}$. Let $\mu_L$ be the chemical potential of bulk liquid Ga and $D_s$ the desorption rate at $\mu=\mu_L$. Then

$$D=D_s\,e^{(\mu-\mu_L)/k_BT},\qquad D_s=\frac{p_L(T)}{\sqrt{2\pi mk_BT}}\,A,$$

with $p_L$ the vapour pressure of liquid Ga and $A$ the area of one site.

Now let $f(\theta)$ be the free energy of the layer per site, so $\mu=f'(\theta)$. Shifting a little gallium $\delta$ from one half of a uniform layer to the other changes the mean free energy by

$$\tfrac12\left[f(\theta+\delta)+f(\theta-\delta)\right]-f(\theta)\approx\tfrac12 f''(\theta)\,\delta^2 .$$

A uniform layer is stable against this only if $f''=d\mu/d\theta\ge0$. Hence $D$ does not fall as coverage rises. Once $\mu>\mu_L$, each atom moved from layer to liquid changes the free energy by $\mu_L-\mu<0$, so condensation is favoured. A layer that is stable against forming liquid therefore desorbs at most at the rate $D_s$.

**Q:** I object to the physics. The layer sits on GaN because it binds there more strongly than to liquid gallium. How can it evaporate as fast as the liquid?

**A:** Most of its atoms do not. Take a simple model in which each site carries a column of $n$ Ga atoms and only the top atom can leave. Let $\varepsilon_n$ be the energy of the $n$th atom relative to an atom in the liquid, with the remaining entropy difference neglected. Detailed balance gives the desorption rates

$$k_n=D_s\,e^{\varepsilon_n/k_BT}.$$

Under an equilibrium flux $J$, now counted per site, exchange between heights $n-1$ and $n$ must balance:

$$JP_{n-1}=k_nP_n.$$

Summing over $n\ge1$ gives

$$D=\sum_{n\ge1}k_nP_n=J\sum_{n\ge1}P_{n-1}=J,$$

because the fractions $P_n$ sum to one.

I choose $\varepsilon_1=-0.40$ eV, $\varepsilon_2=-0.25$ eV and $\varepsilon_n=+0.20$ eV for $n\ge3$: two bound layers, then weaker binding than in the liquid. At 980 K, $k_BT=0.0844$ eV. At saturation, $J=D_s$, the ratios $P_n/P_{n-1}=e^{-\varepsilon_n/k_BT}$ are

$$\frac{P_1}{P_0}\approx114,\qquad \frac{P_2}{P_1}\approx19.3,\qquad \frac{P_n}{P_{n-1}}=q\approx0.0936\quad(n\ge3).$$

Relative to $P_0$, the weights are 1 for a bare site, 114 for one atom and about 2201 for two. All columns with $n\ge2$ together weigh $2201/(1-q)\approx2429$, and their mean height is $2+q/(1-q)\approx2.10$. Thus

$$\theta_s\approx\frac{114+2429\times2.10}{1+114+2429}\approx2.05,\qquad P_0\approx\frac1{2544}\approx0.04\%.$$

The balance equation also answers your objection. Columns of three atoms contribute $k_3P_3=D_sP_2$, and $P_2\approx2201/2544\approx0.87$. So about 87% of the desorption comes from the few sites that carry exactly three atoms. The binding energies, including that of the third layer, set the coverage at which saturation occurs. As long as that coverage is finite, they do not set the saturated desorption rate.

As a check on the thermodynamics, the partition function of 256 such columns was summed explicitly. For $D/D_s$ between 0.2 and 4, its chemical potential gives the kinetic desorption rate to within 0.8%, a difference expected for a finite number of columns.

**Q:** That is equilibrium. During growth, nitrogen keeps pulling gallium out of the layer.

**A:** The relation $D(\theta)$ survives if lateral hopping restores equilibrium faster than growth disturbs it. In the numerical model a top atom hops $10^5$ times for each desorption event. Even the slowest hops, from the first layer, then occur at $10^5D_s/114$, about 200 per second with the value of $D_s$ found below. The two beams together deliver only about one atom per site per second. If hopping were not fast, the layer would not be described by $\theta$ alone.

**Q:** Fine. Now put a droplet on the surface. Does its growth depend on how well it collects atoms?

**A:** Its rate does, but its sign does not. Let droplets capture atoms from the layer at rate $XD$, where $X$ measures exchange relative to desorption. For a large droplet, detailed balance fixes the reverse rate at $XD_s$, so that exchange stops when layer and liquid coexist:

$$\frac{dV}{dt}=X(D-D_s).$$

With the layer steady, the gallium balance reads

$$X(D-D_s)=F_G-F_N-D.$$

Subtracting and adding $D_s$ on the right gives

$$X(D-D_s)=(F_G-F_N-D_s)-(D-D_s),$$

and therefore

$$D-D_s=\frac{F_G-F_N-D_s}{1+X},\qquad
\frac{dV}{dt}=\frac{X}{1+X}\,(F_G-F_N-D_s).$$

A large droplet grows if $F_G>F_N+D_s$ and shrinks if $F_G<F_N+D_s$. For $X\gg1$ it takes nearly all the excess. For small $X$ the layer stays supersaturated and desorbs part of that excess itself. The threshold is the same in both cases.

**Q:** Give me numbers a grower could recognise.

**A:** Take a substrate at 980 K and active nitrogen worth 6.0 nm/min of GaN. For liquid Ga I use rough values: a vapour pressure of $4\times10^{-6}$ Torr at $T_r=1000$ K and an evaporation enthalpy $h=2.8$ eV, treated as constant. Then

$$p_L=p_r\exp\left[-\frac{h}{k_BT}\left(1-\frac{T}{T_r}\right)\right]
=4\times10^{-6}\exp\left[-\frac{2.8}{0.0844}\times0.02\right]\text{ Torr}
\approx2.06\times10^{-6}\text{ Torr}.$$

The lattice constants $a=3.19$ Å and $c=5.19$ Å give a site area $A=\sqrt3a^2/2\approx8.81$ Å$^2$ and a monolayer height $c/2$. One monolayer per second is 15.57 nm/min. The flux formula gives $D_s=3.80$ nm/min (0.244 monolayers per second), so the threshold is

$$F_G^*=6.00+3.80=9.80\ \text{nm/min}.$$

Integrating the column model during growth, with $X=5$, puts the change from shrinking to growing droplets at 9.798 nm/min. The difference of 0.002 nm/min matches the nitrogen lost on bare sites, $F_NP_0=6\times0.00039$ nm/min. Less nitrogen incorporated means less gallium consumed, hence a slightly lower threshold.

At a Ga flux of 8.5 nm/min, the droplet-free layer desorbs 2.5 nm/min and holds 1.99 atoms per site. A large droplet already present shrinks, by 1.29 nm/min in GaN-equivalent units for $X=200$. At 11 nm/min it grows by 1.20 nm/min.

**Q:** So at 11 nm/min droplets appear as soon as I open the shutter?

**A:** No, the layer must fill first. Without droplets, the time to reach saturation from a bare surface is

$$t=\int_0^{\theta_s}\frac{d\theta}{F_G-F_N(1-P_0)-D(\theta)}.$$

This gives 5.67 s, as does direct integration of the column model. Filling at a constant $F_G-F_N=5.0$ nm/min would take $2.05\times15.57/5.0\approx6.4$ s. Desorption can only lengthen that, so the shorter time comes from nitrogen lost on bare sites early on. If such nitrogen instead waited and bound gallium later, filling would take longer.

**Q:** And after those six seconds, droplets?

**A:** Here your original sentence needs correcting. Crossing the threshold makes droplets favourable; it does not create the first one. Without droplets, the layer settles at $D=F_G-F_N=5.0$ nm/min, above the supposed maximum of 3.80 nm/min. Its coverage is 2.10. It is metastable, with supersaturation

$$S=\frac{D}{D_s}=\frac{5.0}{3.80}\approx1.32,\qquad \mu-\mu_L=k_BT\ln S.$$

Consider a liquid cap of sphere radius $r$ and contact angle $\beta$ on the layer, and write $c_\beta=\cos\beta$. Its curved area is $2\pi r^2(1-c_\beta)$, its base $\pi r^2(1-c_\beta^2)$ and its volume $\pi r^3(1-c_\beta)^2(2+c_\beta)/3$. Let $\gamma$ be the liquid surface energy. By Young's equation, covering the layer with liquid gains $\gamma c_\beta$ per unit base area. The surface cost is

$$\gamma\pi r^2(1-c_\beta)\left[2-c_\beta(1+c_\beta)\right]
=\gamma\pi r^2(1-c_\beta)^2(2+c_\beta)=4\pi r^2\gamma f_\beta,$$

where $f_\beta=(2+c_\beta)(1-c_\beta)^2/4$. The volume is $4\pi r^3f_\beta/3$. With atomic volume $v$,

$$\Delta G=f_\beta\left[4\pi r^2\gamma-\frac{4\pi r^3}{3v}k_BT\ln S\right].$$

Setting the derivative to zero gives the critical radius, and inserting it gives the barrier:

$$r^*=\frac{2\gamma v}{k_BT\ln S},\qquad
\Delta G^*=\frac{4\pi\gamma r^{*2}}{3}f_\beta
=\frac{16\pi\gamma^3v^2}{3(k_BT\ln S)^2}f_\beta.$$

With rough values $\gamma=0.044$ eV/Å$^2$ and $v=20$ Å$^3$, $r^*=7.6$ nm. The barrier is about 90 eV for $\beta=50^\circ$ but 2.8 eV for $\beta=20^\circ$.

**Q:** Those two values describe different worlds. Which should I believe?

**A:** Neither as a prediction of when the first droplet appears. If I take a barrier of $40k_BT$ as a working limit for nucleation, the required Ga flux is about 22 nm/min at $50^\circ$ and 10.9 nm/min at $20^\circ$. At 11 nm/min and $20^\circ$ the critical cap is only $r^*(1-\cos20^\circ)\approx0.46$ nm high. At 21.6 nm/min (the unrounded value) and $50^\circ$ the critical radius has fallen to about 1.5 nm and the cap is about 0.53 nm high. A continuum description is doubtful in both cases. Steps, defects and flux transients are also absent from this estimate; a site that lowers the barrier would bring the onset closer to 9.80 nm/min.

The column model has its own upper limit. Above two layers its heights follow a geometric series with ratio $J/k_3$, which converges only for $J<k_3$. A uniform layer of finite thickness therefore requires

$$F_G<F_N+D_s\,e^{0.20/0.0844}\approx46.6\ \text{nm/min}.$$

That number rests on the chosen third-layer energy. The droplet threshold does not.

**Q:** Suppose a droplet exists but is small.

**A:** Curvature raises its chemical potential by $2\gamma v/r$. If it is alone, or all droplets have the same size, $D_s$ in the growth condition becomes $D_s\exp(2\gamma v/rk_BT)$. At $r=50$ nm the threshold then rises by 0.16 nm/min. Setting this raised rate equal to $SD_s$ recovers $r^*$, so droplets smaller than $r^*$ shrink even above the large-droplet threshold.

Large droplets on the same layer make survival harder. At 11 nm/min and $X=200$ they hold $D$ at about 3.81 nm/min, while a 50 nm droplet needs 3.96 nm/min to keep its size. It shrinks while they grow.

**Q:** How much metal collects in ten minutes at 11 nm/min?

**A:** Start with a bare surface and a reservoir of large droplets, with $X=200$. The excess supplies $1.196\times600/15.57\approx46.1$ atoms per site. Filling the layer takes about 2.05, leaving about 44 in the droplets; the integration gives 44.1. Spread out, that would be a liquid film 10 nm thick.

If this metal sits in one droplet per square micrometre with $\beta=50^\circ$, each has a sphere radius near 305 nm and together they cover 17% of the surface. The assumption of small covered area has then failed. At this coverage droplets could block up to 1.0 nm/min of nitrogen, freeing gallium, while their curved surfaces add about 0.14 nm/min of evaporation. Against an excess of 1.2 nm/min the first effect is large, and it feeds itself: freed gallium enlarges the droplets, which then block more nitrogen. If the blocked nitrogen is lost, the ten-minute amount given here is therefore well too low. The onset is unaffected, since it refers to vanishing droplet area.

**Q:** Could I just heat the substrate to get rid of them?

**A:** At fixed fluxes, yes, within this model. From $D_s\propto T^{-1/2}e^{-h/k_BT}$ and $b=1/k_BT$,

$$-\frac{d\ln D_s}{db}=-\frac{d}{db}\left(\tfrac12\ln b-hb\right)=h-\tfrac12k_BT\approx2.76\ \text{eV}.$$

At 11 nm/min, $D_s$ must reach 5.0 nm/min, which happens at 988 K, just 8 K higher. This holds for droplets that cover little area. If they cover 17% of the surface and the nitrogen landing on them is lost, more gallium must evaporate, and they shrink only above about 993 K when the extra evaporation from their curved surfaces is counted (994 K without it).

**Q:** Then your two decimal places will not survive a real growth chamber.

**A:** They will not. The vapour-pressure data are rough. The real second Ga layer on the Ga-polar surface is also packed more densely than the first, so its coverage exceeds the model's; this changes the filling time but not $D_s$. The substrate temperature is also neither exactly known nor perfectly uniform. An error of +10 K raises the threshold by 1.5 nm/min, and one of −10 K lowers it by 1.1 nm/min. A 30% error in vapour pressure moves it by 1.1 nm/min. Imperfect sticking acts differently: if only a fraction $s$ of arriving Ga sticks, from beam and vapour alike, supply and desorption both scale with $s$. The balance $sF_G=F_N+sD_s$, with $D_s$ the value for perfect sticking, then puts the threshold at $F_N/s+D_s$, or 12.4 nm/min for $s=0.7$.

Decomposition matters less here. If GaN releases gallium at rate $L$, the balance becomes $F_G+L=F_N+D$, and the threshold falls by $L$. A rough vacuum rate of 17 nm/min at 1120 K with an activation energy of 3.6 eV gives $L\approx0.08$ nm/min at 980 K; the strong activation makes this correction grow on heating.

In practice, $F_N$ can be calibrated from the growth rate under metal-rich conditions, at Ga fluxes high enough that the rate no longer rises with them, provided decomposition is small and droplets block little area. To avoid accumulation, keep $F_G-F_N$ below $D_s$ everywhere on the wafer, with a margin for the errors above and for those in the two fluxes. If the beams are uniform, the coldest part decides. The numerical output below lists most of the values used here.

## Table of computed values

```
Input Ga vapour pressure at 1000 K: 4.0e-06 Torr
Input evaporation enthalpy: 2.8 eV
Input substrate temperature: 980 K
Input GaN lattice a, c: 3.19, 5.19 angstrom
Input top-atom energies, layers 1, 2, 3+: -0.4 -0.25 0.2 eV
Input hopping/desorption ratio: 1e+05
Active N flux: 6.00 nm/min
Thermal energy: 0.0844 eV
Ga vapour pressure at substrate: 2.06e-06 Torr
1 ML/s of GaN equals: 15.57 nm/min
Saturated desorption: 3.800 nm/min
Saturated desorption, converted: 0.2441 ML/s
Apparent activation energy: 2.758 eV
Threshold Ga flux, formula: 9.800 nm/min
Threshold Ga flux, integrated model: 9.798 nm/min
Second case (1010 K, N 3 nm/min), formula: 13.022 nm/min
Second case, integrated model: 13.021 nm/min
Largest kinetics/state-count mismatch: 0.80 %
Saturated layer coverage: 2.053 Ga per site
Bare fraction at saturation: 0.039 %
Low Ga flux: 8.5 nm/min
Coverage at low flux: 1.991 Ga per site
Large-droplet change at low flux: -1.291 nm/min
High Ga flux: 11.0 nm/min
Metastable coverage at high flux: 2.102 Ga per site
Large-droplet change at high flux: 1.196 nm/min
Layer filling time, integrated model: 5.67 s
Layer filling time, quadrature: 5.67 s
Droplet-free above, at high flux: 988.3 K
Droplet content after 10 min: 44.1 Ga per site
Same as uniform liquid film: 10.00 nm
Sphere radius, 1 droplet/um2, 50 deg: 305 nm
Area covered by droplets: 17.1 %
Threshold change for +10 K: 1.48 nm/min
Threshold change for -10 K: -1.09 nm/min
Threshold change for 30% in pressure: 1.14 nm/min
Input decomposition: 17 nm/min at 1120 K, 3.6 eV
Threshold lowering by decomposition: 0.082 nm/min
Threshold rise, droplet radius 50 nm: 0.162 nm/min
N blocked by droplets, upper bound: 1.03 nm/min
Extra evaporation from cap area: 0.142 nm/min
Input surface energy, atomic volume: 0.044 eV/A^2, 20 A^3
Supersaturation at high flux: 1.316 (ratio)
Critical radius at high flux: 7.60 nm
Barrier at high flux, 50 deg: 89.66 eV
Ratio for 40 kT barrier, 50 deg: 4.11 
Ga flux for that barrier, 50 deg: 21.62 nm/min
Barrier at high flux, 20 deg: 2.84 eV
Ratio for 40 kT barrier, 20 deg: 1.29 
Ga flux for that barrier, 20 deg: 10.89 nm/min
Metastable-layer limit, Ga flux: 46.6 nm/min
```
